# Oxide traps with equal charge-transition levels can capture at different rates: a program that tests the result

```python
"""
Result under test: traps with the same charge-transition level can capture
at very different rates. For weak coupling V and a classical lattice,
  k = (2 pi/hbar) V^2 (4 pi lam kT)^(-1/2) exp(-(lam+dE)^2/(4 lam kT)).
lam: reorganisation energy; dE: trap level minus carrier energy;
x: lattice coordinate divided by the displacement between the two minima;
hw: vibration quantum; S = lam/hw. Energies are in eV unless named otherwise.
Equal-curvature parabolas are used except in the stiffness estimate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ive

q = const.e
hbar_eV = const.hbar / q
kB_eV = const.k / q
T = 300.0
kT = kB_eV * T
lams = (1.0, 2.0)
V = 1.0e-5
hw = 0.050
omega = hw / hbar_eV


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b, rel)


def density(lam, dE=0.0, thermal=kT):
    """Thermal density of zero energy gap, in 1/eV."""
    return (np.exp(-(lam + dE)**2 / (4 * lam * thermal))
            / np.sqrt(4 * np.pi * lam * thermal))


def rate(lam, dE=0.0):
    return 2 * np.pi / hbar_eV * V**2 * density(lam, dE)


def gap(x, lam, dE, stiffness=1.0):
    return stiffness * lam * (x - 1)**2 + dE - lam * x**2


def density_by_quadrature(lam, dE=0.0, stiffness=1.0):
    """Probability that the gap lies in a narrow window, per eV."""
    h = 1.0e-5
    left = brentq(lambda x: gap(x, lam, dE, stiffness) - h, 0, 1,
                  xtol=1e-15)
    right = brentq(lambda x: gap(x, lam, dE, stiffness) + h, 0, 1,
                   xtol=1e-15)

    def weight(x):
        return np.exp(-lam * x**2 / kT)

    inside = quad(weight, left, right, epsabs=0, epsrel=1e-10)[0]
    total = quad(weight, -2, 2, points=[0], epsrel=1e-10)[0]
    return inside / total / (2 * h)


# Barrier and thermal density, each from the energy curves themselves.
for lam in lams:
    for dE in (-0.3, 0.0, 0.2):
        crossing = brentq(lambda x: gap(x, lam, dE), 0, 1)
        close(lam * crossing**2, (lam + dE)**2 / (4 * lam), 1e-9)
        close(density_by_quadrature(lam, dE), density(lam, dE), 1e-5)

# One passage through a crossing, with hbar = sweep rate = 1.
test_V, end_time = 0.05, 60.0


def two_state(t):
    return np.array([[t / 2, test_V], [test_V, -t / 2]])


start = np.linalg.eigh(two_state(-end_time))[1][:, 0].astype(complex)


def schrodinger(t, c):
    return [-1j * (t / 2 * c[0] + test_V * c[1]),
            -1j * (test_V * c[0] - t / 2 * c[1])]


passage = solve_ivp(schrodinger, (-end_time, end_time), start,
                    method="DOP853", rtol=1e-9, atol=1e-11)
final = np.linalg.eigh(two_state(end_time))[1][:, 0]
transfer = abs(np.vdot(final, passage.y[:, -1]))**2
# The first-order probability omits a correction of about 0.8 percent here.
close(transfer, 2 * np.pi * test_V**2, 0.015)

# Thermal flux times passage probability, including its saturation.
passage_prob = []
for lam in lams:
    sigma_v = omega * np.sqrt(kT / (2 * lam))
    a = 2 * np.pi * V**2 / (hbar_eV * 2 * lam * sigma_v)
    passage_prob.append(a)
    speed_average = 2 * quad(
        lambda s: s * (-np.expm1(-a / s)) * np.exp(-s*s/2)
        / np.sqrt(2 * np.pi), 0, 10, epsabs=0, epsrel=1e-7)[0]
    position_density = np.sqrt(lam / (np.pi*kT)) * np.exp(-lam/(4*kT))
    close(position_density * sigma_v * speed_average, rate(lam), 1e-4)

rates = [rate(lam) for lam in lams]
ratio = rates[0] / rates[1]
exp_ratio = np.exp((lams[1] - lams[0]) / (4 * kT))
pre_ratio = np.sqrt(lams[1] / lams[0])
close(density_by_quadrature(lams[0]) / density_by_quadrature(lams[1]),
      pre_ratio * exp_ratio, 1e-5)

# Sum over a two-dimensional band: its edge and the trap level are at zero.
fermi = 0.050
energy = np.linspace(0, 3, 60001)
filled = expit((fermi - energy) / kT)
empty = expit((energy - fermi) / kT)
captures, occupancies = [], []
for lam in lams:
    capture = simpson(filled * density(lam, -energy), x=energy)
    emission = simpson(empty * density(lam, energy), x=energy)
    close(capture / emission, np.exp(fermi / kT), 1e-6)
    captures.append(capture)
    occupancies.append(capture / (capture + emission))
close(occupancies[0], occupancies[1], 1e-6)
band_ratio = captures[0] / captures[1]
sheet_density = (2 * 0.19 * const.m_e / (np.pi * const.hbar**2)
                 * kT * q * np.logaddexp(0, fermi / kT) / 1e4)


def quantum_density(lam, quantum):
    S = lam / quantum
    n = 1 / np.expm1(quantum / kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    return np.exp(z - S * (2*n + 1)) * ive(0, z) / quantum


# Diagonalise the displaced oscillator in the original oscillator's basis.
size, kept = 400, 80
levels = np.arange(size)
for lam in lams:
    S = lam / hw
    values, vectors = eigh_tridiagonal(
        levels + S, -np.sqrt(S * np.arange(1, size)))
    assert np.max(np.abs(values[:kept] - levels[:kept])) < 1e-7
    weights = np.exp(-levels[:kept] * hw / kT) * (-np.expm1(-hw / kT))
    explicit = np.sum(weights * np.diag(vectors)[:kept]**2) / hw
    close(explicit, quantum_density(lam, hw), 1e-5)
    close(quantum_density(lam, 0.002), density(lam), 0.01)
quantum_gain = [quantum_density(lam, hw) / density(lam) for lam in lams]
quantum_ratio = quantum_density(lams[0], hw) / quantum_density(lams[1], hw)

# A stiffer final parabola; the minimum shift keeps its free-energy level.
stiffness = 1.2
min_shift = -0.5 * kT * np.log(stiffness)
stiff_ratio = (density_by_quadrature(lams[0], min_shift, stiffness)
               / density_by_quadrature(lams[1], min_shift, stiffness))
kT_hot = kB_eV * 400.0
hot_ratio = density(lams[0], thermal=kT_hot) / density(lams[1],
                                                       thermal=kT_hot)

# Tunnelling decay, tested on a bound state of a one-dimensional well.
barrier, mass = 3.1, 0.5 * const.m_e


def decay_per_nm(height):
    return np.sqrt(2 * mass * height * q) / const.hbar * 1e-9


step = 0.005
position = np.arange(1, 1200) * step
kinetic = const.hbar**2 / (2 * mass * (step * 1e-9)**2) / q
wall = np.where(position > 3.0, barrier, 0.0)
bound_E, bound = eigh_tridiagonal(
    2 * kinetic + wall, -kinetic * np.ones(len(position) - 1),
    select="i", select_range=(0, 0))
i1 = np.argmin(abs(position - 3.5))
i2 = np.argmin(abs(position - 4.5))
measured_decay = (np.log(abs(bound[i1, 0] / bound[i2, 0]))
                  / (position[i2] - position[i1]))
close(measured_decay, decay_per_nm(barrier - bound_E[0]), 1e-3)
kappa = decay_per_nm(barrier)
depth_offset = np.log(ratio) / (2 * kappa)

# Level shift at which the slow trap captures as fast as the other one.
match_dE = brentq(lambda dE: np.log(rate(lams[1], dE) / rates[0]), -1.5, 0)
close(density_by_quadrature(lams[1], match_dE),
      density_by_quadrature(lams[0]), 1e-4)
trap_depth = 1.0
match_field = -match_dE / (trap_depth * 1e-7) / 1e6
sloped_action = quad(lambda d: decay_per_nm(
    barrier + match_dE * d / trap_depth), 0, trap_depth)[0]
tunnel_gain = np.exp(2 * (kappa * trap_depth - sloped_action))

print(f"temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"coupling, both traps = {V*1e3:.3f} meV")
print(f"vibration quantum (rough) = {hw*1e3:.0f} meV")
for i, lam in enumerate(lams):
    shift = np.sqrt(2*lam*q/(28*const.atomic_mass)) / omega * 1e9
    print(f"TRAP {i+1}: reorganisation energy = {lam:.1f} eV")
    print(f"  lattice shift for mass 28 u = {shift:.4f} nm")
    print(f"  barrier = {lam/4:.3f} eV; barrier/kT = {lam/(4*kT):.3f}")
    print(f"  thermal gap density = {density(lam):.4e} 1/eV")
    print(f"  passage probability scale = {passage_prob[i]:.2e}")
    print(f"  capture rate = {rates[i]:.4e} 1/s")
    print(f"  mean capture time = {1/rates[i]:.4e} s")
    print(f"  capture chance within 1 s = {-np.expm1(-rates[i]):.5f}")
    print(f"  equilibrium occupancy = {occupancies[i]:.4f}")
    print(f"  quantum/classical rate = {quantum_gain[i]:.3f}")
print(f"rate ratio from prefactor = {pre_ratio:.4f}")
print(f"rate ratio from exponential = {exp_ratio:.4e}")
print(f"total classical rate ratio = {ratio:.4e}")
print(f"ratio with quantum vibrations = {quantum_ratio:.4e}")
print(f"Fermi level above band edge and trap = {fermi:.3f} eV")
print(f"channel density, one subband = {sheet_density:.2e} cm^-2")
print(f"ratio with channel energy spread = {band_ratio:.4e}")
print(f"final/initial stiffness = {stiffness:.2f}")
print(f"minimum shift at fixed level = {min_shift*1e3:.2f} meV")
print(f"ratio with stiffer final state = {stiff_ratio:.4e}")
print(f"classical ratio at 400 K = {hot_ratio:.4e}")
print(f"oxide barrier (rough) = {barrier:.1f} eV")
print(f"tunnelling mass (rough) = {mass/const.m_e:.2f} electron masses")
print(f"amplitude decay constant = {kappa:.3f} 1/nm")
print(f"depth difference cancelling ratio at zero oxide field = {depth_offset:.3f} nm")
print(f"slow-trap level shift for equal rates = {match_dE:.4f} eV")
print(f"trap depth = {trap_depth:.1f} nm")
print(f"extra field for that shift = {match_field:.2f} MV/cm")
print(f"neglected tunnelling gain at that field (exponent only) = {tunnel_gain:.2f}")
print("every check passed")
```

Printed output:

```
temperature = 300 K; kT = 0.02585 eV
coupling, both traps = 0.010 meV
vibration quantum (rough) = 50 meV
TRAP 1: reorganisation energy = 1.0 eV
  lattice shift for mass 28 u = 0.0346 nm
  barrier = 0.250 eV; barrier/kT = 9.670
  thermal gap density = 1.1075e-04 1/eV
  passage probability scale = 5.53e-08
  capture rate = 1.0572e+02 1/s
  mean capture time = 9.4592e-03 s
  capture chance within 1 s = 1.00000
  equilibrium occupancy = 0.8737
  quantum/classical rate = 2.164
TRAP 2: reorganisation energy = 2.0 eV
  lattice shift for mass 28 u = 0.0489 nm
  barrier = 0.500 eV; barrier/kT = 19.341
  thermal gap density = 4.9431e-09 1/eV
  passage probability scale = 3.91e-08
  capture rate = 4.7186e-03 1/s
  mean capture time = 2.1193e+02 s
  capture chance within 1 s = 0.00471
  equilibrium occupancy = 0.8737
  quantum/classical rate = 4.296
rate ratio from prefactor = 1.4142
rate ratio from exponential = 1.5842e+04
total classical rate ratio = 2.2404e+04
ratio with quantum vibrations = 1.1287e+04
Fermi level above band edge and trap = 0.050 eV
channel density, one subband = 8.49e+12 cm^-2
ratio with channel energy spread = 2.1485e+04
final/initial stiffness = 1.20
minimum shift at fixed level = -2.36 meV
ratio with stiffer final state = 5.5155e+04
classical ratio at 400 K = 1.9970e+03
oxide barrier (rough) = 3.1 eV
tunnelling mass (rough) = 0.50 electron masses
amplitude decay constant = 6.378 1/nm
depth difference cancelling ratio at zero oxide field = 0.785 nm
slow-trap level shift for equal rates = -0.6114 eV
trap depth = 1.0 nm
extra field for that shift = 6.11 MV/cm
neglected tunnelling gain at that field (exponent only) = 1.92
every check passed
```
